# Second-Derivative Lineshape of a Broadened Two-Dimensional Interband Critical Point

Near a two-dimensional interband critical point at energy $E_g$, with Lorentzian half width $\Gamma$, the dielectric function has a logarithmic singular part, and its second derivative is an inverse square:

$$\varepsilon_{\rm sing}=-A\,i^{\,j}\ln(E-E_g+i\Gamma),\qquad \frac{d^2\varepsilon}{dE^2}=\frac{A\,i^{\,j}}{(E-E_g+i\Gamma)^2}.$$

Here $A$ is real and positive, and $j$ is the number of directions in which the interband energy curves downward: $j=0$ for a minimum, 1 for a saddle, 2 for a maximum. Fields vary as $e^{-i\omega t}$, so absorption means ${\rm Im}\,\varepsilon>0$. The result holds for independent electrons, parabolic bands and a constant transition strength; if the last two conditions hold only near the critical point, it is the leading term there.

The derivation uses Rydberg units, $\hbar=1$, $m=1/2$, $e^2=2$, with effective masses in free-electron masses. A transition of energy $E_{cv}$ and dipole element $e x_{cv}$ has the polarizability $e^2|x_{cv}|^2[1/(E_{cv}-z)+1/(E_{cv}+z)]$, where $z=E+i\Gamma$. For a local potential $[x,H]=ip/m$, hence $|x_{cv}|^2=M^2/(m^2E_{cv}^2)=4M^2/E_{cv}^2$, with $M^2$ the squared momentum element along the field. The factor $4\pi$ from $\varepsilon=1+4\pi\chi$, two spins, $e^2=2$ and this 4 multiply to $64\pi$:

$$\varepsilon=1+64\pi\int\frac{d^3k}{(2\pi)^3}\frac{M^2}{E_{cv}^2}\left[\frac1{E_{cv}-z}+\frac1{E_{cv}+z}\right].$$

A harmonic oscillator confirms the prefactor. For $n$ electrons per volume, without the spin factor, $64\pi$ becomes $32\pi n$. With $M^2=\omega_0/4$ and $E_{cv}=\omega_0$ the response is $32\pi n\,(1/4\omega_0)\,2\omega_0/(\omega_0^2-z^2)=16\pi n/(\omega_0^2-z^2)$. The numerator is the squared plasma frequency, $4\pi ne^2/m=16\pi n$, as in the classical oscillator.

The critical point is two-dimensional when $E_{cv}$ does not change with $k_z$ over a length $K$ of reciprocal space. At a minimum,

$$E_{cv}=E_g+\frac{k_x^2}{m_x}+\frac{k_y^2}{m_y}.$$

Near $E_g$ only the first term in the bracket is singular, and $M^2/E_{cv}^2$ may be replaced by $M^2/E_g^2$. Define $w=E_g-z$, which has a negative imaginary part. With $k_x=\sqrt{m_xu}\cos\phi$ and $k_y=\sqrt{m_yu}\sin\phi$, the area element is $\tfrac12\sqrt{m_xm_y}\,du\,d\phi$. Up to a cutoff energy $U$ the plane integral is therefore

$$\pi\sqrt{m_xm_y}\int_0^U\frac{du}{w+u}=\pi\sqrt{m_xm_y}\,[\ln(w+U)-\ln w].$$

The cutoff term is smooth at $E_g$. The constant density of pair states in two dimensions is thus the source of the logarithm. For $N$ equivalent lines the coefficient of $-\ln w$ is

$$A=64\pi\,\frac{NK}{8\pi^3}\,\frac{M^2}{E_g^2}\,\pi\sqrt{m_xm_y}=\frac{8NK\sqrt{m_xm_y}\,M^2}{\pi E_g^2}.$$

Since $w=-(z-E_g)$ lies in the lower half-plane and $z-E_g$ in the upper, $\ln w=\ln(z-E_g)-i\pi$ on the principal branch. Thus $-\ln w=-\ln(z-E_g)+i\pi$. Its imaginary part, $\pi-\arg(z-E_g)$, rises from 0 well below $E_g$ to $\pi$ well above: an absorption step of height $\pi A$.

Differentiating before integrating removes the cutoff. Because $E_{cv}$ does not depend on $E$, $d^2(E_{cv}-z)^{-1}/dE^2=2(E_{cv}-z)^{-3}$, and

$$\pi\sqrt{m_xm_y}\int_0^\infty\frac{2\,du}{(w+u)^3}=\pi\sqrt{m_xm_y}\left[-\frac1{(w+u)^2}\right]_0^\infty=\frac{\pi\sqrt{m_xm_y}}{w^2}.$$

As $w^2=(E-E_g+i\Gamma)^2$, this is the stated law for $j=0$. For a maximum, $w+u$ becomes $w-u$, and

$$\int_0^\infty\frac{2\,du}{(w-u)^3}=\left[\frac1{(w-u)^2}\right]_0^\infty=-\frac1{w^2},$$

which is the factor $i^2$.

For a saddle, take $E_{cv}=E_g+k_x^2/m_x-k_y^2/m_y$ and integrate over $k_y$ first. Let $W=w+k_x^2/m_x$, again in the lower half-plane. Then

$$\int_{-\infty}^{\infty}\frac{dk_y}{W-k_y^2/m_y}=-\frac{\pi\sqrt{m_y}}{\sqrt{-W}},$$

where the root has a positive real part. Write $W=|W|e^{-i\theta}$ with $0<\theta<\pi$. Then $-W=|W|e^{i(\pi-\theta)}$ and $\sqrt{-W}=|W|^{1/2}e^{i(\pi-\theta)/2}=i\sqrt W$. The integral is $i\pi\sqrt{m_y}/\sqrt W$, which is $i$ times its value for upward curvature. Two derivatives turn $W^{-1/2}$ into $\tfrac34W^{-5/2}$. The remaining integral follows for real positive $w$ from $k_x=\sqrt{m_xw}\,t$, and for complex $w$ by analytic continuation:

$$\frac34\int_{-\infty}^{\infty}\frac{dk_x}{(w+k_x^2/m_x)^{5/2}}=\frac{3\sqrt{m_x}}{4w^2}\int_{-\infty}^{\infty}\frac{dt}{(1+t^2)^{5/2}}=\frac{\sqrt{m_x}}{w^2},$$

because the last $t$ integral equals $4/3$. The saddle thus gives $i\pi\sqrt{m_xm_y}/w^2$. This is an iterated integral; the double integral does not converge absolutely along the directions in which $E_{cv}$ stays at $E_g$.

A square lattice with $E_{cv}=-2(\cos k_x+\cos k_y)$ tests these phases without assuming parabolic bands. It has a minimum at $-4$, two saddles at 0 and a maximum at 4. For $\Gamma=0.02$ in the same energy unit, direct sums of $2/(E_{cv}-z)^3$ gave phases relative to $1/w^2$ of magnitude 0.14, 90.00 and 179.86 degrees at the three energies. At offsets of $-\Gamma$, 0 and $1.5\Gamma$ the largest deviation from the law, relative to the law, was 0.5% at the extrema and 0.02% at the saddles.

To read a spectrum, put $x=(E-E_g)/\Gamma$. For a minimum,

$$\frac{d^2\varepsilon}{dE^2}=\frac A{\Gamma^2}\frac{(x-i)^2}{(x^2+1)^2}=\frac A{\Gamma^2}\left[\frac{x^2-1}{(x^2+1)^2}-i\frac{2x}{(x^2+1)^2}\right].$$

The real part is $-A/\Gamma^2$ at the centre and zero at $x=\pm1$. Its derivative with respect to $x^2$ is proportional to $(3-x^2)/(x^2+1)^3$, so side maxima of height $A/(8\Gamma^2)$ lie at $x=\pm\sqrt3$. The derivative of the imaginary part is proportional to $(1-3x^2)/(x^2+1)^3$; the extrema lie at $x=\pm1/\sqrt3$ and have magnitude $3\sqrt3A/(8\Gamma^2)$. A factor $i^j$ exchanges the two parts up to a sign ($j=1$) or reverses both ($j=2$), but leaves the modulus

$$\left|\frac{d^2\varepsilon}{dE^2}\right|=\frac{A}{(E-E_g)^2+\Gamma^2}$$

unchanged. Within the model, its maximum gives $E_g$ and its half width at half maximum gives $\Gamma$, whatever the phase.

As an example, consider ellipsometry of a film in the regime of the $E_1$ transition of GaAs. The rough inputs are $E_g=2.9$ eV, $\Gamma=0.06$ eV, lattice constant $a=0.565$ nm and transverse reduced mass 0.08. The transition is assigned to four $\langle111\rangle$ lines, each of length $K=2\sqrt3\pi/a=19.26$ nm$^{-1}$, or 1.019 bohr$^{-1}$. The momentum element is estimated as $P=2\pi/a=0.5885$ bohr$^{-1}$. Each line responds to the field component perpendicular to it, which gives a factor 2/3 averaged over the four directions. Spin-orbit splitting leaves half of this strength in $E_1$, so $M^2=P^2/3=0.1154$ bohr$^{-2}$. With $E_g=0.2131$ Ry,

$$A=\frac{8\times4\times1.019\times0.08\times0.1154}{\pi(0.2131)^2}\approx2.11.$$

The absorption step is $\pi A\approx6.6$, and the peak modulus is $2.110/(0.06)^2\approx586$ eV$^{-2}$, or $1.09\times10^5$ Ry$^{-2}$. The real part is $-586$ eV$^{-2}$ at 2.90 eV and has side maxima of 73 eV$^{-2}$ at 2.796 and 3.004 eV.

To apply the second-derivative law, a measured spectrum of $\varepsilon$ is differentiated numerically. For a second difference with step $h$, the leading error is $h^2\varepsilon''''/12$. Since $(-\ln w)''''=6/w^4$, the error relative to $1/w^2$ is $h^2/(2w^2)$, which is $-h^2/(2\Gamma^2)$ at the centre. A 10 meV step therefore lowers the peak by 1.4%. Independent noise of standard deviation $\sigma$ in $\varepsilon$ becomes $\sqrt{1+4+1}\,\sigma/h^2$. For $\sigma=0.01$ this is 245 eV$^{-2}$, and the peak is only 2.4 times the noise. Doubling $h$ divides the noise by four but raises the leading centre error to about 6%. Smoothing faces the same conflict between noise and distortion.

The frozen prefactor can be restored. With constant $M^2$ and both terms of the bracket, substitute $v=E'^2$:

$$\varepsilon-1=AE_g^2\int_{E_g}^{\infty}\frac{2\,dE'}{E'(E'^2-z^2)}=AE_g^2\int_{E_g^2}^{\infty}\frac{dv}{v(v-z^2)}=-\frac{AE_g^2}{z^2}\ln\left(1-\frac{z^2}{E_g^2}\right).$$

Let $\delta=z-E_g$. The singular part of the logarithm is $\ln(-\delta)$, and $E_g^2/z^2=1-2\delta/E_g+\dots$. Since $(\delta\ln(-\delta))''=1/\delta$,

$$\frac{d^2\varepsilon}{dE^2}=\frac A{\delta^2}\left(1+\frac{2\delta}{E_g}+\dots\right).$$

At the centre the first correction has magnitude $2\Gamma/E_g=4.1\%$ of the inverse square; the complete expression deviates by 3.8%.

Electron-hole attraction is a far larger matter. Light creates the pair at zero separation, so the free sum over $1/(E_{cv}-z)$ is replaced by the interacting Green function $G$ at contact. Measure length in exciton radii and energy in exciton Rydbergs $R$, and let $\kappa^2=w/R$. Then

$$\left(-\nabla^2-\frac2r+\kappa^2\right)G=\delta^{(2)}(\mathbf r).$$

Set $G=e^{-\kappa r}f(t)$ with $t=2\kappa r$. Away from the origin, $tf''+(1-t)f'-(\tfrac12-1/\kappa)f=0$. The decaying solution is the confluent function $U(\tfrac12-1/\kappa,1,t)$, which at small $t$ is proportional to $\ln t+\psi(\tfrac12-1/\kappa)+2\gamma_E$. Here $\psi$ is the digamma function and $\gamma_E$ is Euler's constant. The delta function fixes $G\simeq-(1/2\pi)\ln r$, so

$$G\simeq-\frac1{2\pi}\left[\ln r+\ln2\kappa+\psi\left(\tfrac12-\frac1\kappa\right)+2\gamma_E\right].$$

The term $\ln r$ does not depend on energy. Without attraction the energy-dependent part is $-(1/2\pi)\ln\kappa$, which corresponds to $-\ln w=-2\ln\kappa+{\rm const}$. The conversion factor is thus $4\pi$, and with $\xi=1/\kappa=\sqrt{R/w}$,

$$-\ln w\;\longrightarrow\;2\ln\xi-2\psi\left(\tfrac12-\xi\right)+{\rm const}.$$

Bound states appear at $\xi=n+\tfrac12$; the lowest lies $4R$ below $E_g$. For small $\xi$ the new term is $\pi^2\xi$ plus a constant. Its second derivative, relative to $1/w^2$, is $(3\pi^2/4)\sqrt{R/w}$. Neglecting the attraction near the centre requires this to be small. It reaches 1 at $R=\Gamma/55\approx1$ meV here and falls only as $\sqrt R$, so a 10% correction needs $R$ near $\Gamma/5500\approx0.01$ meV. With a rough screening constant of 12, $R=7.6$ meV and the binding is 30 meV, so the condition fails. At $E_g$ the attraction multiplies the second derivative by 4.1 and turns its phase by 158 degrees.

Dispersion along the line tests the two-dimensional assumption itself. Let the critical energy vary as $E_g+D\sin^2\theta$, uniformly in $\theta$. The average of $1/(w+D\sin^2\theta)$ is $1/(\sqrt w\sqrt{w+D})$. The two principal roots are taken separately, because the root of the product would change sign above $E_g+D/2$. Minus the derivative with respect to $w$ gives

$$\left\langle\frac1{(w+D\sin^2\theta)^2}\right\rangle=\frac{2w+D}{2(\sqrt w\sqrt{w+D})^3}.$$

For $|w|\gg D$ this is $1/w^2$. For $|w|\ll D$ it becomes $1/(2\sqrt D\,w^{3/2})$, the exponent of a three-dimensional critical point. A strictly flat line is therefore not needed: $D\ll\Gamma$ is enough. For small $D/\Gamma$ the main effect is a shift of the line by $D/2$.

The table shows what a fit with one inverse-square line returns when the spectrum contains the neglected effect named in each row; the first row combines two small ones. Energy, width, phase and amplitude are free; the window is 2.75 to 3.05 eV with 31 points. The misfit is the root-mean-square complex residual relative to the peak of each spectrum.

| Effect | Shift (meV) | Width (meV) | Phase (deg) | Amplitude / $A$ | Misfit (%) |
|---|---|---|---|---|---|
| Full prefactor, 10 meV step | 1.5 | 60 | 4 | 1.00 | 1 |
| Coulomb attraction | −38 | 37 | 59 | 2.99 | 6 |
| Dispersion, $D=50$ meV | 25 | 71 | 0 | 1.14 | 3 |
| Partner 220 meV higher | 0.4 | 54 | 2 | 0.79 | 15 |
| Part-Gaussian width | 0 | 60 | 0 | 1.46 | 7 |

In the Coulomb row the fitted width is well below the true 60 meV. The reason is mainly the lowest bound-state pole. It has an inverse-cube second derivative, whose modulus has half width $\Gamma\sqrt{2^{2/3}-1}\approx46$ meV, and an inverse-square line fitted to this pole alone returns a still smaller width, about 36 meV. The fitted phase lies between those of a minimum and a saddle although the bands have a minimum. A free phase is thus a useful extension of the fit, but it does not by itself identify the type of critical point.

The dispersion shift is close to $D/2$, the mean energy along the line. The partner, taken with equal amplitude, has 42% of its peak modulus at the upper edge of the window, where the main line has fallen to 14%; such a doublet needs two lines. The last row averages a line of Lorentzian half width 30 meV over a Gaussian of standard deviation 30 meV. The fit finds the right energy but returns a single 60 meV width and an amplitude 46% too large.

For a real GaAs film the energy, width and splitting used here are of the right rough size, but the absorption step of 6.6 is well below the measured $E_1$ peak of ${\rm Im}\,\varepsilon$, roughly 20 at room temperature. The step leaves out electron-hole attraction, which raises the absorption near the line, and other transitions; the estimate of $P$ is also crude. The use of the whole line errs the other way: the gap falls to about 1.4 eV at the zone centre, so only part of each line lies near 2.9 eV and the full length overstates $A$. For the inputs chosen here, the largest shift of the fitted energy in the table, 38 meV, comes from electron-hole attraction. This ranking depends on the assumed dispersion: with $D=80$ meV instead of 50 meV, the dispersion shift would be about as large. The Coulomb shift is itself an estimate, since the $E_1$ exciton is not strictly two-dimensional and its screening is not a single constant. Temperature also matters: with a rough slope of −0.5 meV/K, warming by 10 K shifts the line by −5 meV, more than the prefactor and grid step together. A fitted energy is therefore best compared between films measured at the same temperature and analysed with the same lineshape and window. The numerical output lists the values in full.

## Table of computed values

```
plane integral, relative error: 2.5e-11
lattice minimum: |phase| 0.14 deg, largest relative error 4.4e-03
lattice saddle: |phase| 90.00 deg, largest relative error 1.5e-04
lattice maximum: |phase| 179.86 deg, largest relative error 4.7e-03
side maxima of real part at |x| = 1.7321, height 0.1250 A/Gamma^2
extrema of imaginary part at |x| = 0.5774, height 0.6495 A/Gamma^2
input Eg = 2.9 eV, Gamma = 0.06 eV
input a = 0.565 nm, reduced mass = 0.08 m_e
a = 10.677 bohr, Eg = 0.2131 Ry
line length K = 19.26 nm^-1
P = 0.5885 hbar/bohr, M^2 = 0.1154 (hbar/bohr)^2
amplitude A = 2.110
absorption step pi*A = 6.630; golden rule SI 6.630
peak modulus A/Gamma^2 = 586.2 eV^-2 = 1.085e+05 Ry^-2
E = 2.84 eV: d2eps/dE2 real 0.0, imag 293.1 eV^-2
E = 2.90 eV: d2eps/dE2 real -586.2, imag 0.0 eV^-2
E = 2.96 eV: d2eps/dE2 real 0.0, imag -293.1 eV^-2
side maxima at 2.796 and 3.004 eV, height 73.3 eV^-2
prefactor correction 2*Gamma/Eg = 4.14 %; full deviation at Eg 3.84 %
grid step 10 meV: centre ratio 0.9864
noise 0.01 in eps -> 244.9 eV^-2, peak/noise = 2.39
Coulomb: screening 12, R = 7.56 meV, 2D binding 4R = 30.2 meV
Coulomb factor at Eg: modulus 4.07, phase 157.5 deg
line dispersion D = 50 meV; partner offset = 220 meV
part-Gaussian: Lorentz half width 30 meV, Gaussian rms 30 meV
fit window 2.75 to 3.05 eV, 31 points
fits: shift meV | width meV | phase deg | A ratio | rms % of peak
prefactor + grid step: 1.48 | 60.32 | 4.43 | 1.00 | 0.99
Coulomb attraction: -38.37 | 37.26 | 58.70 | 2.99 | 6.39
dispersion along line: 24.90 | 70.53 | -0.20 | 1.14 | 3.03
spin-orbit partner: 0.43 | 53.58 | 2.43 | 0.79 | 14.64
part-Gaussian width: 0.00 | 59.66 | 0.00 | 1.46 | 6.53
thermal shift: -0.5 meV/K (rough) x 10 K = -5.0 meV
```
